# Phase-averaged transmittance of a lossless etalon and an uncoated germanium window: verification in Python

```python
"""Phase-averaged transmittance of a plane-parallel plate.

Result under test: a lossless plate between identical media, whose faces each
reflect the power fraction R, has the Airy transmittance
    T(delta) = (1-R)^2 / (1 + R^2 - 2 R cos(delta)),
and its mean over a full period of the round-trip phase delta is (1-R)/(1+R).
For a plate of index n in air at normal incidence the mean is 2n/(n^2+1).

Symbols: n index, d thickness, alpha power absorption coefficient,
A = exp(-alpha d) single-pass power factor, W phase width of a flat band.
The reference side is a direct solution of the boundary equations.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge


def solve_plate(eta_out, eta_in, delta, absorption=0.0):
    """Solve the four boundary equations; return (transmittance, reflectance).

    eta_out, eta_in: wave admittances outside and inside the plate.
    absorption: alpha*d for one pass. Unknowns: r, forward, backward, t.
    """
    delta = np.atleast_1d(np.asarray(delta, dtype=float))
    phase = 0.5 * delta + 0.5j * absorption
    forward, backward = np.exp(1j * phase), np.exp(-1j * phase)
    m = np.zeros((delta.size, 4, 4), dtype=complex)
    rhs = np.zeros((delta.size, 4, 1), dtype=complex)
    m[:, 0, 0], m[:, 0, 1], m[:, 0, 2] = 1, -1, -1
    rhs[:, 0, 0] = -1
    m[:, 1, 0], m[:, 1, 1], m[:, 1, 2] = eta_out, eta_in, -eta_in
    rhs[:, 1, 0] = eta_out
    m[:, 2, 1], m[:, 2, 2], m[:, 2, 3] = forward, backward, -1
    m[:, 3, 1], m[:, 3, 2] = eta_in * forward, -eta_in * backward
    m[:, 3, 3] = -eta_out
    x = np.linalg.solve(m, rhs)[:, :, 0]
    return np.abs(x[:, 3])**2, np.abs(x[:, 0])**2


def face_reflectance(eta_out, eta_in):
    return ((eta_out - eta_in) / (eta_out + eta_in))**2


def airy(R, delta):
    return (1 - R)**2 / (1 + R**2 - 2 * R * np.cos(delta))


def mean_lossless(R):
    return (1 - R) / (1 + R)


def mean_absorbing(R, absorption):
    A = np.exp(-absorption)
    return (1 - R)**2 * A / (1 - R**2 * A**2)


def band_primitive(R, x):
    return 2 * np.arctan(R * np.sin(x) / (1 - R * np.cos(x)))


def band_average(R, start, width, points=20000):
    """Direct midpoint average of the Airy curve over a flat band."""
    x = start + width * (np.arange(points) + 0.5) / points
    return airy(R, x).mean()


period = 2 * np.pi * np.arange(720) / 720

# Airy formula, energy balance and mean against the boundary equations
for index in (1.5, 2.4, 4.0, 7.0):
    R_test = face_reflectance(1.0, index)
    T_direct, R_direct = solve_plate(1.0, index, period)
    assert np.allclose(T_direct, airy(R_test, period), atol=1e-11)
    assert np.allclose(T_direct + R_direct, 1, atol=1e-11)
    assert abs(T_direct.mean() - mean_lossless(R_test)) < 1e-11
    assert abs(T_direct.mean() - 2 * index / (index**2 + 1)) < 1e-11

# Germanium window: rough typical values
n = 4.0
thickness_cm = 0.3
wavelength_um = 10.0
resolution = 4.0                       # cm^-1, flat passband
R = face_reflectance(1.0, n)
T_mean = mean_lossless(R)
T_curve, _ = solve_plate(1.0, n, period)
T_min, T_max = T_curve.min(), T_curve.max()
assert abs(T_min - mean_lossless(R)**2) < 1e-11
assert abs(T_max - 1) < 1e-11
assert abs(np.sqrt(T_min * T_max) - T_curve.mean()) < 1e-11

# Sum of ray powers against the average of the full wave solution
rays = (1 - R)**2 * R**(2 * np.arange(40))
assert abs(rays.sum() - T_curve.mean()) < 1e-11

# Harmonics of the fringe pattern against the series coefficients
harmonics = np.fft.rfft(T_curve).real / period.size
for order in range(1, 7):
    assert abs(harmonics[order] - T_mean * R**order) < 1e-11

# Finite band: closed form, upper bound, and a band that attains the bound
fringe_spacing = 1 / (2 * n * thickness_cm)
fringe_count = resolution / fringe_spacing
W = 2 * np.pi * fringe_count
bound = 4 * T_mean * np.arcsin(R) / W
deviations = []
for start in np.linspace(0, 2 * np.pi, 241):
    direct = band_average(R, start, W)
    change = band_primitive(R, start + W) - band_primitive(R, start)
    assert abs(direct - T_mean * (1 + change / W)) < 1e-7
    deviations.append(abs(direct - T_mean))
largest_deviation = max(deviations)
assert largest_deviation <= bound + 1e-7
W_worst = 2 * np.pi * 9 + 2 * np.arccos(R)
worst = band_average(R, -np.arccos(R), W_worst) - T_mean
assert abs(worst - 4 * T_mean * np.arcsin(R) / W_worst) < 1e-7

# Absorption: constant background plus free holes of an intrinsic crystal
background = 0.02                      # cm^-1, rough
hole_cross_section = 5e-16             # cm^2 near 10 um, rough
carriers_300 = 2e13                    # cm^-3, rough
gap_extrapolated = 0.78                # eV, linear gap law taken to 0 K, rough
T_room, T_hot = 300.0, 373.0           # K
kB_eV = k_boltzmann / charge
carriers_hot = (carriers_300 * (T_hot / T_room)**1.5 * np.exp(
    gap_extrapolated / (2 * kB_eV) * (1 / T_room - 1 / T_hot)))
alpha_room = background + hole_cross_section * carriers_300
alpha_hot = background + hole_cross_section * carriers_hot
T_absorbing = []
for alpha in (alpha_room, alpha_hot):
    kappa = alpha * wavelength_um * 1e-4 / (4 * np.pi)
    loss = alpha * thickness_cm
    direct = solve_plate(1.0, n + 1j * kappa, period, loss)[0].mean()
    # the closed form drops terms of order kappa squared
    assert abs(direct - mean_absorbing(R, loss)) < 1e-7
    T_absorbing.append(mean_absorbing(R, loss))

# Index change on heating, and heating that shifts the pattern by one fringe
dn_dT = 4e-4                           # 1/K, rough
expansion = 6e-6                       # 1/K, rough
n_hot = n + dn_dT * (T_hot - T_room)
T_index_hot = solve_plate(1.0, n_hot, period)[0].mean()
path_rate = thickness_cm * 1e4 * (dn_dT + n * expansion)   # um/K
kelvin_per_fringe = wavelength_um / 2 / path_rate

# Oblique incidence in both polarizations
angle_deg = 30.0
cos_out = np.cos(np.radians(angle_deg))
cos_in = np.sqrt(1 - (np.sin(np.radians(angle_deg)) / n)**2)
oblique = []
for eta_out, eta_in in ((cos_out, n * cos_in), (1 / cos_out, n / cos_in)):
    direct = solve_plate(eta_out, eta_in, period)[0].mean()
    formula = mean_lossless(face_reflectance(eta_out, eta_in))
    assert abs(direct - formula) < 1e-11
    oblique.append(direct)

print(f"index n: {n:.2f}")
print(f"thickness: {10 * thickness_cm:.1f} mm")
print(f"wavelength: {wavelength_um:.1f} um")
print(f"face amplitude reflection r: {(1 - n) / (1 + n):.2f}")
print(f"face reflectance R: {R:.4f}")
print(f"ray powers 1, 2, 3: {rays[0]:.4f} {rays[1]:.4f} {rays[2]:.4f}")
print(f"sum of first three rays: {rays[:3].sum():.4f}")
print(f"mean transmittance: {T_mean:.4f} = {100 * T_mean:.1f} percent")
print(f"mean from boundary equations: {T_curve.mean():.4f}")
print(f"mean reflectance of plate: {1 - T_mean:.4f}")
print(f"fringe minimum, maximum: {T_min:.4f} {T_max:.4f}")
print(f"fringe spacing: {fringe_spacing:.4f} cm^-1")
print(f"spectrometer passband: {resolution:.1f} cm^-1")
print(f"fringes in passband: {fringe_count:.2f}")
print(f"phase width W: {W:.2f} rad")
print(f"largest band error found: {largest_deviation:.4f}")
print(f"upper bound on band error: {bound:.4f}")
print(f"background absorption (rough): {background:.3f} cm^-1")
print(f"hole cross-section (rough): {hole_cross_section:.1e} cm^2")
print(f"extrapolated gap (rough): {gap_extrapolated:.2f} eV")
print(f"hole density at {T_room:.0f} K (rough): {carriers_300:.1e} cm^-3")
print(f"hole density at {T_hot:.0f} K: {carriers_hot:.1e} cm^-3")
print(f"alpha at {T_room:.0f} K: {alpha_room:.3f} cm^-1")
print(f"alpha at {T_hot:.0f} K: {alpha_hot:.2f} cm^-1")
print(f"mean with absorption, {T_room:.0f} K: {T_absorbing[0]:.3f}")
print(f"mean with absorption, {T_hot:.0f} K: {T_absorbing[1]:.3f}")
print(f"dn/dT (rough): {dn_dT:.1e} 1/K")
print(f"thermal expansion (rough): {expansion:.1e} 1/K")
print(f"index at {T_hot:.0f} K: {n_hot:.3f}")
print(f"lossless mean at {T_hot:.0f} K: {T_index_hot:.4f}")
print(f"optical path rate: {path_rate:.2f} um/K")
print(f"heating for one fringe: {kelvin_per_fringe:.1f} K")
print(f"incidence angle: {angle_deg:.0f} deg")
print(f"oblique mean, s and p: {oblique[0]:.4f} {oblique[1]:.4f}")
print(f"oblique mean, unpolarized: {np.mean(oblique):.4f}")
print("no test failed")
```

It prints:

```
index n: 4.00
thickness: 3.0 mm
wavelength: 10.0 um
face amplitude reflection r: -0.60
face reflectance R: 0.3600
ray powers 1, 2, 3: 0.4096 0.0531 0.0069
sum of first three rays: 0.4696
mean transmittance: 0.4706 = 47.1 percent
mean from boundary equations: 0.4706
mean reflectance of plate: 0.5294
fringe minimum, maximum: 0.2215 1.0000
fringe spacing: 0.4167 cm^-1
spectrometer passband: 4.0 cm^-1
fringes in passband: 9.60
phase width W: 60.32 rad
largest band error found: 0.0115
upper bound on band error: 0.0115
background absorption (rough): 0.020 cm^-1
hole cross-section (rough): 5.0e-16 cm^2
extrapolated gap (rough): 0.78 eV
hole density at 300 K (rough): 2.0e+13 cm^-3
hole density at 373 K: 5.3e+14 cm^-3
alpha at 300 K: 0.030 cm^-1
alpha at 373 K: 0.29 cm^-1
mean with absorption, 300 K: 0.465
mean with absorption, 373 K: 0.422
dn/dT (rough): 4.0e-04 1/K
thermal expansion (rough): 6.0e-06 1/K
index at 373 K: 4.029
lossless mean at 373 K: 0.4676
optical path rate: 1.27 um/K
heating for one fringe: 3.9 K
incidence angle: 30 deg
oblique mean, s and p: 0.4166 0.5294
oblique mean, unpolarized: 0.4730
no test failed
```
